# Hardening of the Coulomb gap by dipole excitations

In a compensated crystal at low temperature, electrons sit on some donors and leave others empty. Their Coulomb repulsion thins out the states near the Fermi level. Flips of close donor pairs thin out the bare states further, from a power law to an exponential law. Charges that carry their flipped pairs with them keep a quadratic law. Both laws are derived here from one energy function and one counting rule.

## 1. Model and conventions

The energy unit for charges at distance $r$ is contained in

$$a=\frac{e^2}{4\pi\varepsilon_0\kappa},$$

which reads $e^2/\kappa$ in Gaussian units. Here $\kappa$ is the dielectric constant of the host. The premises are:

1. Donors are point sites at random positions. Site $i$ holds $n_i=0$ or $1$ electron, and tunnelling is left out. The energy, apart from a constant, is
$$H=\sum_i\varphi_i n_i+\frac a2\sum_{i\ne j}\frac{(n_i-1)(n_j-1)}{r_{ij}},$$
where $\varphi_i$ contains the acceptor potential and site disorder and is measured from the Fermi level.
2. The system is in its ground state, so no rearrangement lowers $H$. Electrons may be exchanged with a reservoir at the Fermi level.
3. Without the Coulomb gap, the density of site energies per volume is a constant $g_0$ for $|E|<B$. Energies of different sites are independent, and the density is even in $E$.
4. **Counting rule.** A combination of two objects that would lower $H$ is called violating. It is resolved by striking out one of its two members, with equal chance. If a candidate has on average $N$ violating partners, distributed independently, it survives with probability $e^{-N/2}$.

The bare one-particle energy is

$$E_i=\varphi_i+a\sum_{j\ne i}\frac{n_j-1}{r_{ij}}.$$

It is the cost of adding an electron to an empty site with all other electrons fixed. For an occupied site, $-E_i$ is the cost of removal. Premise 2 gives $E_i\ge0$ for empty and $E_i\le0$ for occupied sites.

If occupations change by $\delta n_i$, expansion of the quadratic function $H$ gives

$$\delta H=\sum_iE_i\,\delta n_i+\frac a2\sum_{i\ne j}\frac{\delta n_i\,\delta n_j}{r_{ij}}.\tag{1}$$

## 2. The quadratic gap from single transfers

Move an electron from an occupied site with energy $-E'$ to an empty site with energy $E$, at distance $r$. Equation (1) requires

$$E+E'-\frac ar\ge0.\tag{2}$$

A violating partner therefore lies within the radius $a/(E+E')$. The mean number of such partners is

$$N_1(E)=\frac{4\pi a^3}{3}\int_0^{B}\frac{g(E')\,dE'}{(E+E')^3}.$$

The counting rule gives $g(E)=g_0e^{-N_1(E)/2}$. Try $g=AE^2$ for $E<\Delta$ and $g=g_0$ above. With $x=E/\Delta$, the inner part contains

$$\int_0^1\frac{t^2\,dt}{(x+t)^3}=\ln\frac{1+x}{x}-\frac32+\frac{2x}{1+x}-\frac{x^2}{2(1+x)^2}.$$

For small $x$ this is $\ln(\Delta/E)$ plus a constant. The part $E'>\Delta$ stays bounded. Hence $g\propto E^{\,2\pi a^3A/3}$, and the trial power 2 is reproduced if

$$A=\frac{3}{\pi a^3},\qquad g(E)=\frac{3E^2}{\pi a^3}.\tag{3}$$

The gap width $\Delta$ is defined by $A\Delta^2=g_0$:

$$\Delta=\left(\frac{\pi g_0a^3}{3}\right)^{1/2},\qquad g_0=\frac{3\Delta^2}{\pi a^3}.\tag{4}$$

This calculation moved one electron and froze all others. The next steps let close pairs respond.

## 3. Density of compact pairs

Take an occupied site $i$ and an empty site $j$ separated by the arm $\mathbf r$, which points from $i$ to $j$. Moving the electron from $i$ to $j$ costs

$$\omega=E_j+|E_i|-\frac ar\ge0.$$

The sum of the two site energies is thus $\omega+a/r$. If both energies were drawn from the flat density, the number of pairs per volume, per arm volume $d^3r$ and per energy would be

$$g_0^2\int_0^{\omega+a/r}dE_j=g_0^2\left(\omega+\frac ar\right).$$

This is finite at $\omega=0$: the attraction $a/r$ lets two sites far from the Fermi level form a soft pair.

For finite arms, the gap removes some members. As a model profile for the pair members, take $g=g_0\min(1,E^2/\Delta^2)$. If $\omega+a/r\ge2\Delta$, the two members cannot both lie inside the gap. Each end of the integral then loses $\int_0^\Delta(1-E^2/\Delta^2)dE=2\Delta/3$, so

$$F(r,\omega)=g_0^2\left(\omega+\frac ar-\frac{4\Delta}{3}\right).\tag{5}$$

The flat result is recovered for $a/r\gg\Delta$. From here on the retained pairs are the compact ones,

$$r\le r_m=\frac{a}{2\Delta},$$

for which (5) holds at every $\omega\ge0$ with $\omega+a/r\le B$.

## 4. Stability in the field of an added charge

Add an electron to an empty site of bare energy $E$ and flip one compact pair at the same time. Let $\mathbf R$ point from the site to the middle of the pair, and let $\theta$ be the angle between $\mathbf R$ and $\mathbf r$. Equation (1) gives

$$E+\omega-V\ge0,\qquad V=a\left(\frac1{|\mathbf R-\mathbf r/2|}-\frac1{|\mathbf R+\mathbf r/2|}\right).\tag{6}$$

The flip lowers the total cost below $E$ if $V>\omega$. Since $\omega\ge0$, this requires that it carry the pair's electron away from the added one. For $R\gg r$,

$$V=\frac{ar\cos\theta}{R^2}+O\!\left(\frac{ar^3}{R^4}\right).$$

The second-order term in $r/R$ vanishes because $\mathbf R$ is measured to the middle of the pair. For removal of an electron, $V$ changes sign, and the sum over directions is the same.

A pair violates (6) if $\omega<V-E$. To leading order at small $E$, its density may be taken at $\omega=0$:

$$F_0(r)=g_0^2\left(\frac ar-\frac{4\Delta}{3}\right).$$

For a fixed arm length, the required spatial integral contains $V-E$ where this is positive. With $q=\cos\theta$, the outer radius is $R_q=(arq/E)^{1/2}$, and

$$\int d^3R\,(V-E)_+=2\pi\int_0^1dq\int_0^{R_q}(arq-ER^2)\,dR.$$

The inner integral is $\tfrac23(arq)^{3/2}E^{-1/2}$. Since $\int_0^1q^{3/2}dq=\tfrac25$,

$$\int d^3R\,(V-E)_+=\frac{8\pi}{15}\,\frac{(ar)^{3/2}}{E^{1/2}}.\tag{7}$$

Three simplifications leave the leading power unchanged:

- A fixed near region $R<R_0$ contains a finite mean number of pairs, so its contribution stays bounded as $E\to0$.
- Outside it, the correction to $V$ contributes $\int R^2R^{-4}dR$, which converges at large $R$.
- The term linear in $\omega$ in (5) contributes at most a multiple of $\int R^2V^2dR$, which also converges there.

The growing part $E^{-1/2}$ comes from distances of order $(ar/E)^{1/2}$. Their ratio to $r$ is $(a/rE)^{1/2}\ge(2\Delta/E)^{1/2}$, so the dipole form applies there as $E\to0$.

## 5. The exponential law

Multiply (7) by $F_0$ and integrate over arms:

$$N_2(E)=\frac{32\pi^2}{15}\frac{g_0^2a^{3/2}}{E^{1/2}}\int_0^{r_m}r^{7/2}\left(\frac ar-\frac{4\Delta}{3}\right)dr.$$

Set $r=ya/\Delta$ and insert $g_0$ from (4). All powers of $a$ cancel:

$$\frac{N_2}{2}=\frac{48}{5}\left(\frac\Delta E\right)^{1/2}\int_0^{1/2}\left(y^{5/2}-\frac43y^{7/2}\right)dy.$$

The integral is elementary, and

$$\frac{N_2}{2}=c\left(\frac\Delta E\right)^{1/2},\qquad c=\frac{26\sqrt2}{315}=0.117.\tag{8}$$

A bare excitation must pass both tests, (2) and (6). With independent partners, its density is

$$g(E)=g_0e^{-N_1/2-N_2/2}\le g_0\exp\left[-c\left(\frac\Delta E\right)^{1/2}\right]\tag{9}$$

to leading order in the exponent. The bare density then falls faster than any power of $E$. If this density is put back into $N_1$, the integral $\int g(E')E'^{-3}dE'$ converges at its lower end. The transfer factor therefore tends to a constant, and the dipole factor sets the law as $E\to0$.

## 6. Where logarithms enter

Pairs also restrict one another. Let two pairs with arms $\mathbf r,\mathbf r'$ flip together at distance $R$. By (1), for $R\gg r,r'$ and to leading order, the flip is violating if

$$\omega+\omega'<W,\qquad W=\frac{arr'}{R^3}f,\qquad f=3(\hat{\mathbf r}\cdot\hat{\mathbf R})(\hat{\mathbf r}'\cdot\hat{\mathbf R})-\hat{\mathbf r}\cdot\hat{\mathbf r}'.$$

For $W=w/R^3$ with $w>0$, the integral from $R_0$ to $R_\omega=(w/\omega)^{1/3}$ is

$$4\pi\int_{R_0}^{R_\omega}R^2\left(\frac{w}{R^3}-\omega\right)dR=4\pi\left[w\ln\frac{R_\omega}{R_0}-\frac{w-\omega R_0^3}{3}\right].$$

The logarithm is kept and the constant beside it dropped. The directional average of the positive part of $f$ is needed. At fixed $\hat{\mathbf r}$ and $\hat{\mathbf R}$, $f$ is the component of $\hat{\mathbf r}'$ along a vector of length $\sqrt{1+3q^2}$, where $q=\hat{\mathbf r}\cdot\hat{\mathbf R}$. The average positive part is one quarter of that length, so

$$s=\frac14\int_0^1\sqrt{1+3q^2}\,dq=\frac14\left[1+\frac{\operatorname{arsinh}\sqrt3}{2\sqrt3}\right]=0.345.$$

With $R_0=r_m$, $w=ar_m^2$ and $\omega=E$ inside the logarithm,

$$L=\ln\frac{R_\omega}{R_0}=\frac13\ln\frac{2\Delta}{E}.$$

Partners are counted at their unreduced density $F_0$. Half the mean number of violating partners of a pair with arm $r=ya/\Delta$ is

$$\frac M2=8\pi^2s\,arL\int_0^{r_m}r'^3F_0(r')\,dr'=Ky,\qquad K=\frac{3sL}{2}=\frac s2\ln\frac{2\Delta}{E}.$$

The pair density acquires the factor $e^{-Ky}$, and $c$ in (8) is replaced by

$$c_L=\frac{48}{5}\int_0^{1/2}\left(y^{5/2}-\frac43y^{7/2}\right)e^{-Ky}\,dy.\tag{10}$$

Counting partners at unreduced density overstates the exclusion. Within logarithmic accuracy, the coefficient for the retained pairs therefore lies between $c_L$ and $c$. For large $K$, short arms dominate (10), and $c_L\to18\sqrt\pi\,K^{-7/2}$. This is a power of a logarithm. The result is thus

$$g(E)\lesssim g_0\exp\left[-c_L\left(\frac\Delta E\right)^{1/2}\right],\tag{11}$$

with the exponent $(\Delta/E)^{1/2}$ up to logarithmic factors.

## 7. Dressed excitations keep the quadratic law

Now let the pairs relax when a charge is added. The dressed energy $E^*$ is the lowest total cost of adding or removing the electron together with any set of pair flips. This composite object is an electronic polaron. Premise 2 gives $E^*\ge0$. Condition (6) no longer removes it, because the favourable flips are already included.

At long distances, the pairs act as a polarizable medium. In a weak uniform field $\mathcal E$, a pair with arm $r$ at angle $\theta$ flips if $\omega<e\mathcal Er\cos\theta$, and contributes the moment $er\cos\theta$ along the field. The average over directions contains $\frac12\int_0^1q^2dq=\frac16$. Taking the local field equal to the macroscopic field and neglecting interaction between pairs,

$$P=\frac{4\pi e^2\mathcal E}{6}\int_0^{r_m}r^4F_0(r)\,dr.$$

The dielectric constant grows from $\kappa$ to $\kappa^*=\kappa+P/(\varepsilon_0\mathcal E)$. Because $e^2/(\varepsilon_0\kappa)=4\pi a$,

$$\frac{\kappa^*}{\kappa}=1+\frac{8\pi^2a}{3}\int_0^{r_m}r^4F_0\,dr=1+24\int_0^{1/2}\left(y^3-\frac43y^4\right)dy=\frac{47}{40}.\tag{12}$$

Two distant dressed charges of opposite sign therefore attract with energy $-a^*/r$, where $a^*=a\kappa/\kappa^*$. Transfer between two such states requires

$$E_i^*+E_j^*-\frac{a^*}{r}\ge0.$$

This is condition (2) with $a$ replaced by $a^*$. Applying the counting rule to dressed states repeats Section 2 step by step:

$$g^*(E)=\frac{3E^2}{\pi a^{*3}}=g_0\left(\frac{47}{40}\right)^3\left(\frac E\Delta\right)^2.\tag{13}$$

The two laws describe different questions. The bare density counts insertions into a frozen surrounding. The dressed density counts insertions after the surrounding has relaxed.

## 8. Numerical illustration: Ge:As below 0.1 K

Consider a model of compensated germanium with arsenic donors. The donor density is assumed to be 3 × 10¹⁵ cm$^{-3}$, and the site energies are assumed to fill a flat band of half-width $B=5$ meV. The dielectric constant is 16.2, a compiled value for 300 K (Ioffe Institute); the model assumes the same value at low temperature. Then:

- $g_0=n/(2B)=3.00 \times 10^{14}$ cm$^{-3}$ meV$^{-1}$.
- $a=88.9$ meV nm.
- Equation (4) gives $\Delta=0.470$ meV.
- The longest compact arm is $r_m=94.6$ nm.

For arms below $a/B$, formula (5) also counts site energies beyond the range assured by the flat band. These arms supply a fraction 0.00539 of $c$, so extending the arm integral to zero changes $c$ by less than one hundredth.

Set the excitation energy to $E=k_BT$. The ceiling on the bare density is taken from (11), and the dressed density from (13).

| $T$ (K) | $\Delta/E$ | $c_L$ | bare ceiling $/g_0$ | dressed density $/g_0$ |
|---|---:|---:|---:|---:|
| 0.05 | 109 | 0.0833 | 0.419 | 1.37 × 10⁻⁴ |
| 0.001 | 5450 | 0.0656 | 0.00789 | 5.46 × 10⁻⁸ |
| 0.00001 | 5.45 × 10⁵ | 0.0498 | 1.10 × 10⁻¹⁶ | 5.46 × 10⁻¹² |

In the first two rows, the dipole ceiling lies above the dressed density, so this ceiling alone does not place the bare density below the dressed one. In the last row the order is reversed: the estimated ceiling on the bare density is 2.02 × 10⁻⁵ of the dressed density. In this estimate, an electron inserted at that energy into a frozen surrounding finds far fewer states than one for which the pairs at all distances may relax.